# Zone-centre Γ9 hole masses of wurtzite GaN and their range

## Problem

The valence bands of unstrained wurtzite GaN near $k=0$ are described by a six-band model. Its basis is three p-like orbitals with projection $1,0,-1$ on the c axis, each with spin up or down. Let $z$ lie along c, and define

$$\beta=\frac{\hbar^2}{2m_0}=0.0381\ \text{eV nm}^2,\quad k_\pm=k_x\pm ik_y,\quad J_\pm=\frac{J_x\pm iJ_y}{\sqrt2},\quad \sigma_\pm=\frac{\sigma_x\pm i\sigma_y}{2},$$

where $J$ is the orbital angular momentum for $L=1$ and $\sigma$ are the Pauli matrices. The electron energies are the eigenvalues of

$$\begin{aligned}H={}&\Delta_1J_z^2+\Delta_2J_z\sigma_z+\sqrt2\,\Delta_3(J_+\sigma_-+J_-\sigma_+)\\&+\beta(A_1k_z^2+A_2k_\perp^2)+\beta(A_3k_z^2+A_4k_\perp^2)J_z^2\\&-\beta A_5(J_+^2k_-^2+J_-^2k_+^2)\\&-\beta A_6k_z\big[(J_zJ_++J_+J_z)k_-+(J_zJ_-+J_-J_z)k_+\big]\\&+iA_7(J_+k_--J_-k_+).\end{aligned}$$

The first line holds the crystal-field energy $\Delta_1$ and the spin-orbit energies $\Delta_2,\Delta_3$. The given parameters are $A_1=-7.21$, $A_2=-0.44$, $A_3=6.68$, $A_4=-3.46$. Rough typical values complete the set: $A_5=-3.4$, $A_6=-4.9$, $\Delta_1=10$ meV and $\Delta_2=\Delta_3=17/3\approx5.67$ meV. Take $A_7=0$ until part (c).

(a) Find the hole masses of the Γ9 doublet at $k=0$, along c and in the plane.

(b) Up to what wavevector and hole energy does the in-plane mass describe the top band to 10%?

(c) What does a linear coupling $A_7\approx0.009$ eV nm change, and can these masses be used for a p-type layer at 300 K?

Masses are positive and in units of $m_0$: a band $E=E_0-\beta k^2/m$ has hole mass $m$.

## First estimate by scaling

Every quadratic term has the scale $\beta k^2$, so an inverse mass is a pure number built from the $A$'s. Two of them have a direct meaning. The orbital with projection 0 is a p lobe along c, and $J_z^2$ vanishes on it. Its diagonal energy is $\beta(A_1k_z^2+A_2k_\perp^2)$. A lobe moving along its own axis therefore has inverse mass $|A_1|=7.21$, and one moving across its axis has $|A_2|=0.44$.

Suppose, as an estimate, that these two numbers hold for a lobe in any direction. The Γ9 orbitals are $(X\pm iY)/\sqrt2$ up to a phase, with both lobes in the plane.

- Along c, both lobes move across their axes. The inverse mass is about 0.44, so $m_\parallel\approx2.3$.
- In the plane, say along $x$, $X$ moves along its axis and $Y$ across. The mean inverse mass is $(7.21+0.44)/2=3.83$, so $m_\perp\approx0.26$.

The in-plane average requires the orbital to stay circular. The coupling $\beta|A_5|k^2$ mixes projections $1$ and $-1$ at fixed spin. These differ in spin-orbit energy by $2\Delta_2=11.3$ meV if $\Delta_3$ is ignored. Second-order repulsion changes the energy by about $(\beta A_5k^2)^2/2\Delta_2$. Setting this to 10% of $3.83\,\beta k^2$ gives

$$\beta k^2\approx\frac{0.1\times3.83\times11.3}{3.4^2}\ \text{meV}=0.37\ \text{meV},\qquad k\approx0.10\ \text{nm}^{-1}.$$

The in-plane mass should thus fail at a hole energy of order 1 meV.

## Solution within the model

### Levels at the zone centre

With the stated normalization, $J_+|{-1}\rangle=|0\rangle$, $J_+|0\rangle=|1\rangle$ and $J_+|1\rangle=0$; $J_-$ reverses these steps. For spin, $\sigma_+|\!\downarrow\rangle=|\!\uparrow\rangle$ and $\sigma_+|\!\uparrow\rangle=0$.

Consider $|1\uparrow\rangle$. The term $J_+\sigma_-$ gives zero because the orbital projection cannot rise, and $J_-\sigma_+$ gives zero because the spin cannot rise. The same argument, with both directions reversed, applies to $|{-1}\downarrow\rangle$. In both states $J_z^2=1$ and $J_z\sigma_z=1$, so

$$E_9=\Delta_1+\Delta_2=15.67\ \text{meV}.$$

Their total projections are $\pm3/2$: this is the Γ9 doublet.

The other states form two equivalent pairs. In the pair $\{|{-1}\uparrow\rangle,|0\downarrow\rangle\}$ the matrix is

$$M_0=\begin{pmatrix}\Delta_1-\Delta_2&\sqrt2\Delta_3\\\sqrt2\Delta_3&0\end{pmatrix},$$

with eigenvalues

$$E_{7\pm}=\frac{\Delta_1-\Delta_2}{2}\pm\sqrt{\left(\frac{\Delta_1-\Delta_2}{2}\right)^2+2\Delta_3^2}=(2.17\pm8.30)\ \text{meV}.$$

The Γ7 levels lie at 10.47 and $-6.13$ meV. Γ9 is on top, 5.20 meV above the nearer one.

### (a) The two masses

Along c, $k_\pm=0$, and every coupling containing $k$ disappears. The $\Delta_3$ term has already been shown to vanish on Γ9. Hence

$$E=E_9+\beta(A_1+A_3)k_z^2,\qquad m_\parallel=-\frac1{A_1+A_3}=\frac1{0.53}=1.887.$$

In this model the result holds at every $k_z$, not just near zero.

For a general direction, act with the $k$-dependent couplings on $|1\uparrow\rangle$:

$$-\beta A_5k_+^2\,|{-1}\uparrow\rangle\qquad\text{and}\qquad-\beta A_6k_zk_+\,|0\uparrow\rangle.$$

The second follows from $J_zJ_-|1\rangle=J_z|0\rangle=0$ and $J_-J_z|1\rangle=|0\rangle$. Both target states belong to Γ7, and both amplitudes are of order $k^2$. Divided by a nonzero energy separation, their squares change the energy at order $k^4$. The two Γ9 states are not coupled directly, since no $k$-dependent term flips the spin, and a path between them through Γ7 also costs two factors of $k^2$. The curvature at $k=0$ is therefore the diagonal one:

$$E=E_9+\beta(A_1+A_3)k_z^2+\beta(A_2+A_4)k_\perp^2+O(k^4).$$

The in-plane mass is

$$m_\perp=-\frac1{A_2+A_4}=\frac1{0.44+3.46}=\frac1{3.90}=0.256.$$

At an angle $\theta$ to c, $k_z=k\cos\theta$ and $k_\perp=k\sin\theta$, so $1/m=\cos^2\theta/m_\parallel+\sin^2\theta/m_\perp$. Numerical diagonalization of the six-band matrix at $k=10^{-3}\ \text{nm}^{-1}$ gives 1.8868 along c and 0.2564 in the plane, equal to the formulas in all printed digits.

The c-axis mass rests on a near cancellation of $A_1$ and $A_3$. With $A_3$ fixed, raising $|A_1|$ by 1% changes 0.53 to 0.602 and the mass to 1.66; lowering it by 1% gives 2.18. The digits of 1.89 describe the parameter set, not the accuracy to which the mass of GaN is known.

### (b) Range of the in-plane mass

Set $k_z=0$, $t=\beta k_\perp^2$ and $a=A_2+A_4$. The state $|1\uparrow\rangle$ then couples to the pair $\{|{-1}\uparrow\rangle,|0\downarrow\rangle\}$ alone, whose matrix at finite $k$ is

$$M=\begin{pmatrix}\Delta_1-\Delta_2+at&\sqrt2\Delta_3\\\sqrt2\Delta_3&A_2t\end{pmatrix}.$$

The coupling has magnitude $|A_5|t$ and reaches the first member of the pair. Solving the two pair equations for their amplitudes and inserting them in the equation for $|1\uparrow\rangle$ gives

$$E=E_9+at+A_5^2t^2\,\big[(E-M)^{-1}\big]_{11},$$

$$\big[(E-M)^{-1}\big]_{11}=\frac{E-A_2t}{(E-\Delta_1+\Delta_2-at)(E-A_2t)-2\Delta_3^2}.$$

For the leading correction, put $E=E_9$ and $t=0$ in the last fraction. Since $E_9-\Delta_1+\Delta_2=2\Delta_2$, the denominator is $2\Delta_2E_9-2\Delta_3^2=2D$, with

$$D=\Delta_2(\Delta_1+\Delta_2)-\Delta_3^2,\qquad E=E_9+at+\frac{A_5^2E_9}{2D}\,t^2+O(t^3).$$

The denominator also equals the characteristic polynomial of $M_0$ at $E_9$, so $2D=(E_9-E_{7+})(E_9-E_{7-})$. For $\Delta_3\neq0$ the expansion fails when a Γ7 level meets Γ9, for then $D=0$ while $E_9\neq0$.

Here $D=5.67\times15.67-5.67^2=56.7\ \text{meV}^2$, and the coefficient of $t^2$ is 1.60 per meV. Its sign is positive: the lower levels push Γ9 up, the band falls more slowly, and the hole becomes heavier. The quartic term is 10% of the quadratic one at

$$t=\frac{0.1\times3.90}{1.60}\ \text{meV}=0.244\ \text{meV},\qquad k=\sqrt{\frac{2.44\times10^{-4}}{0.0381}}\ \text{nm}^{-1}=0.080\ \text{nm}^{-1}.$$

Diagonalization at this $k$ gives a hole energy of 0.855 meV, which is 10.2% below the parabola. As a temperature this energy is 9.9 K. The criterion refers to the energy; derivatives fail earlier. The velocity is 10% off at $k=0.056\ \text{nm}^{-1}$ (0.45 meV) and the curvature at $k=0.033\ \text{nm}^{-1}$ (0.15 meV). These ranges hold for $k_z=0$. In oblique directions the coupling $A_6k_zk_+$ adds a term in $k_z^2k_\perp^2$, and the anisotropic parabola of (a) is 10% off at a hole energy of 0.48 meV for $\theta=45^\circ$ and 0.35 meV for $\theta=30^\circ$. For a hole moving along c the same term raises the in-plane curvature mass to 0.40 at 0.5 meV and 0.53 at 1 meV.

To follow the band further, define the energy mass $m_E=\beta k^2/E_h$, where $E_h$ is the depth of the top band below $E_9$. In the plane, with $A_7=0$:

| $E_h$ (meV) | $k$ (nm⁻¹) | $m_E$ |
|---|---|---|
| 0.10 | 0.026 | 0.259 |
| 1.00 | 0.088 | 0.292 |
| 5.00 | 0.340 | 0.881 |
| 25.85 | 1.106 | 1.80 |

The opposite limit explains the large values. Without spin-orbit energy, $|1\uparrow\rangle$ and $|{-1}\uparrow\rangle$ are degenerate at $k=0$. Any small $k$ then mixes them equally, and the matrix with diagonal $at$ and off-diagonal magnitude $|A_5|t$ has eigenvalues $(a\pm|A_5|)t$. The inverse masses are $3.90\mp3.40$, that is 0.50 and 7.30, and the masses are 2.00 and 0.137. These are single lobes moving across and along their axes.

Spin-orbit energy keeps the orbital circular near $k=0$; at larger $k$ the coupling $A_5$ turns it into the heavy lobe. In the last row of the table $\beta k^2=46.6$ meV, and the heavy lobe alone would give $E_h=0.50\times46.6=23.3$ meV. The spin-orbit terms supply the remaining 2.5 meV. Without $\Delta_3$ the remainder would be 5.6 meV, close to $\Delta_2$. The $\Delta_3$ term mixes in the lobe along c, which holds 23% of the top state at this $k$, and lifts the band by about 3 meV. If $A_5$ were zero, the coupling in this block would vanish and the Γ9 state would keep its mass of 0.256 at every in-plane $k$. It would not stay on top, however: the band built on the lobe along c, with inverse mass 0.44, overtakes it, and the energy mass of the top band at 25.85 meV would still be 0.96.

### (c) Linear coupling and room temperature

The $A_7$ term takes $|1\uparrow\rangle$ to $-iA_7k_+|0\uparrow\rangle$. This amplitude is of first order in $k$, so its second-order effect changes the mass itself. The state $|0\uparrow\rangle$ belongs to the pair $\{|1\downarrow\rangle,|0\uparrow\rangle\}$, which has the same matrix $M_0$. The required element is now the second diagonal one:

$$\big[(E_9-M_0)^{-1}\big]_{22}=\frac{E_9-\Delta_1+\Delta_2}{2D}=\frac{\Delta_2}{D}.$$

The other Γ9 state couples to the other pair, so the doublet is not mixed at order $k^2$. The energy rises by $A_7^2k_\perp^2\Delta_2/D$, and therefore

$$\frac1{m_\perp}=-(A_2+A_4)-\frac{A_7^2\Delta_2}{\beta D}.$$

For $\Delta_2=\Delta_3$, $D=\Delta_1\Delta_2$ and the last term is $A_7^2/\beta\Delta_1=0.009^2/(0.0381\times0.010)=0.213$. The inverse mass falls to 3.69 and the mass rises to 0.271, by 6%. The c-axis mass is unchanged because the coupling contains $k_\perp$ alone. At order $k^3$ the doublet is mixed, mainly by one $A_5$ step, $\Delta_3$ and one $A_7$ step. In the plane it splits by about $0.31\,k^3$ eV for $k$ in nm⁻¹, which is 0.15 meV at $k=0.08\ \text{nm}^{-1}$. The top band then lies 10% off its parabola already at $k=0.054\ \text{nm}^{-1}$, a hole energy of 0.37 meV, so $A_7$ shortens the range found in (b) by about a third.

At 300 K, $k_BT=25.85$ meV, about thirty times the hole energy at which the in-plane parabola is 10% wrong. The effective density of states $N_v$ shows the consequence. It is the sum of $e^{-(E_9-E)/k_BT}$ over all valence states per volume. For the Γ9 parabola alone the Gaussian integral gives

$$N_v=2\left(\frac{m_dk_BT}{4\pi\beta}\right)^{3/2},\qquad m_d=(m_\parallel m_\perp^2)^{1/3}=0.499,$$

or $8.8\times10^{18}\ \text{cm}^{-3}$. Numerical integration over all six bands, with $A_7=0$, gives $1.16\times10^{20}\ \text{cm}^{-3}$, larger by a factor of 13. Three copies of the Γ9 parabola at the same energy would give a factor of 3, so the number of bands does not account for the difference; their shapes matter. Three parabolas with each level's own energy and zone-centre masses give only 1.8. The factor is already 1.2 at 3 K and 2.0 at 10 K. Forcing the six-band value into a single doublet would require a mass of 2.77, which is a fitting number and not the mass of any one band. The six-band value depends on the rough parameters. Changing $A_5$ or $A_6$ by 5% moves it between 1.0 and $1.5\times10^{20}\ \text{cm}^{-3}$, the factor between 11 and 17, and the Fermi-level shift below between 63 and 73 meV; including $A_7$ raises it by 1%. About 70% of the sum comes from $k>1\ \text{nm}^{-1}$, where a model quadratic in $k$ is less reliable for the real crystal.

At a rough typical hole density of $5\times10^{17}\ \text{cm}^{-3}$, $p/N_v=0.004$, so Boltzmann statistics are adequate; with the parabola $p/N_v=0.06$, and Fermi-Dirac statistics add about 0.5 meV to the shift below. Then $p=N_ve^{-(E_F-E_9)/k_BT}$. At fixed $p$ and $T$, using the Γ9 parabola instead of all six bands misplaces the Fermi level by $k_BT\ln13.1=66$ meV.

## Comparison of estimate and solution

| Quantity | Estimate | Model |
|---|---|---|
| $m_\parallel$ | 2.3 | 1.89 |
| $m_\perp$ | 0.26 | 0.256 |
| $k$ at 10% error (nm⁻¹) | 0.10 | 0.080 |

The estimate amounts to $A_1+A_3\approx A_2$ and $A_2+A_4\approx(A_1+A_2)/2$. The first replaces 0.53 by 0.44, the second 3.90 by 3.83. The absolute errors are similar, 0.09 and 0.07, but the first is taken relative to a small number. This is why the estimate is 20% high along c and 2% high in the plane.

The estimated range is too wide because it ignored $\Delta_3$. The quartic term contains the effective separation $2D/E_9=2\Delta_2-2\Delta_3^2/E_9=11.3-4.1=7.2$ meV in place of 11.3 meV. Since $k$ varies as the square root of this separation, it falls by a factor of 0.80, from 0.099 to 0.079 nm⁻¹. The larger inverse mass, 3.90 in place of 3.83, raises it again by 1%, to 0.080 nm⁻¹.

## The result beside a real p-type layer

The parameters are meant for bulk GaN, and the rough ones are typical in size, but the results belong to this set. With the same splittings and $A_1,\dots,A_6=-5.947,-0.528,5.414,-2.512,-2.510,-3.202$, the masses are 1.88 and 0.33, $N_v=8.3\times10^{19}\ \text{cm}^{-3}$, the factor is 7 and the Fermi-level shift 52 meV. Raising $\Delta_1$ to 22 meV in the original set widens the in-plane range to $k=0.090\ \text{nm}^{-1}$. A p-type layer in a power device works near or above room temperature, which breaks the small-$k$ assumption most severely: at a hole energy of $k_BT$ the in-plane energy mass is 1.8, seven times the zone-centre value. Strain can also shift the levels. With $A_7=0$ it leaves the two mass formulas intact if it acts through $\Delta_1$ alone and Γ9 stays separate from Γ7, but it changes their range and may change which level is on top.

The model also omits the lattice polarization that a hole carries. For an isotropic mass $m$, weak coupling to an optical phonon of energy $\hbar\omega$ has the strength

$$\alpha=\frac{e^2}{4\pi\varepsilon_0}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right)\frac{1}{2\hbar\omega}\sqrt{\frac{m\hbar\omega}{\beta}}.$$

With energies in $\hbar\omega$ and wavevectors in $\sqrt{m\hbar\omega/\beta}$, the squared coupling is $4\pi\alpha/q^2$ per unit volume. The second-order shift of a hole at wavevector $x$ is

$$-\frac\alpha\pi\int_0^\infty\!dq\int_{-1}^1\!\frac{d\mu}{q^2-2xq\mu+1}=-\alpha\left(1+\frac{x^2}{6}+\dots\right).$$

Here the $x^2$ term comes from expanding the fraction and using $\int_0^\infty q^2(1+q^2)^{-3}dq=\pi/16$. The kinetic energy $x^2$ becomes $x^2(1-\alpha/6)$, and the mass grows by about $\alpha/6$. Rough values $\epsilon_\infty=5.3$, $\epsilon_s=9.5$ and $\hbar\omega=91$ meV give, to first order in $\alpha$, $\alpha=1.40$ and 23% for an isotropic band of mass 1.89, and $\alpha=0.52$ and 9% for one of mass 0.256. These numbers do not belong to the two directions: the same integral over the anisotropic Γ9 parabola gives about 6% along c and 14% in the plane. These are sizes, not corrections to apply, because the phonon energy far exceeds the range in which the in-plane band is parabolic.

The values 1.89 and 0.256 are thus band curvatures at $k=0$. The in-plane one suits holes well below 1 meV moving in the plane, the c-axis one is free of such a limit only exactly on the axis, and in oblique directions the pair fails from about 0.35 meV; transport and carrier statistics at 300 K need the full band structure. The numerical output below lists the main computed values.

## Computed values

```
INPUTS (A5, A6, A7, splittings: rough typical values)
A1, A2, A3, A4 = -7.21 -0.44 6.68 -3.46
A5, A6 = -3.4 -4.9
hbar^2/(2 m0) = 0.03810 eV nm^2
crystal-field splitting d1 = 10.00 meV
spin-orbit d2 = d3 = 5.667 meV
ZONE CENTRE
Gamma9 level = 15.667 meV
upper Gamma7 level = 10.468 meV
lower Gamma7 level = -6.135 meV
Gamma9 minus upper Gamma7 = 5.198 meV
-(A1+A3) = 0.530, -(A2+A4) = 3.900
mass along c: formula 1.8868, matrix 1.8868 m0
mass in plane: formula 0.2564, matrix 0.2564 m0
mass along c, |A1| up 1 percent = 1.661 m0
mass along c, |A1| down 1 percent = 2.184 m0
linear coupling A7 (rough) = 0.009 eV nm
in-plane mass with A7 = 0.2712 m0
no spin-orbit: in-plane masses = 2.000, 0.137 m0
RANGE OF THE IN-PLANE MASS (A7 = 0)
quartic coefficient A5^2 E9/(2D) = 1.5980 per meV
k for 10 percent quartic term = 0.0800 1/nm
hole energy there = 0.855 meV
same energy as temperature = 9.9 K
true deviation there = 10.15 percent
hole energy 0.10 meV: k = 0.0261 1/nm, energy mass = 0.259 m0
hole energy 1.00 meV: k = 0.0875 1/nm, energy mass = 0.292 m0
hole energy 5.00 meV: k = 0.3400 1/nm, energy mass = 0.881 m0
hole energy 25.85 meV: k = 1.1063 1/nm, energy mass = 1.804 m0
USE AT ROOM TEMPERATURE
T = 300 K, kT = 25.85 meV
density-of-states mass, Gamma9 parabola = 0.499 m0
Nv, Gamma9 parabola = 8.838e+18 cm^-3
Nv, all six bands = 1.157e+20 cm^-3
ratio of the two Nv = 13.09
equivalent single-doublet mass = 2.771 m0
typical hole density (rough) = 5.0e+17 cm^-3
hole density / Nv (six bands) = 0.0043
POLARON SIZE (rough, isotropic weak coupling)
eps_inf = 5.3, eps_0 = 9.5, phonon = 91 meV
along c: alpha = 1.40, mass increase about 23 percent
in plane: alpha = 0.52, mass increase about 9 percent
```
